# Island Density from a Grazing-Incidence X-ray Peak of Hexagonally Ordered Nuclei: a numerical check

```python
"""
Result under test: for a hexagonal lattice of nuclei, one per cell, the first
in-plane scattering peak q1 gives
    spacing a = 4 pi / (sqrt(3) q1),   density n = sqrt(3) q1^2 / (8 pi^2).
q1 is a wavevector transfer (factor 2 pi included), in 1/nm; a is in nm;
n is in 1/nm^2 and is converted to 1/cm^2 for the main results.
S(q) is the structure factor: scattered intensity per pointlike nucleus.
The program also sizes positional disorder, nucleus size, reading error and
the curvature of the elastic-scattering sphere.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0

PER_NM2_TO_PER_CM2 = 1.0e14


def hexagonal_density(q):
    return np.sqrt(3.0) * q**2 / (8.0 * np.pi**2)


# Chosen inputs; the nucleus and beam values are rough typical ones.
q_peak = 0.60
q_error = 0.01
nucleus_radius = 1.5
photon_energy_ev = 12000.0
incidence_deg = 0.3
exclusion_cover = 0.40

spacing = 4.0 * np.pi / (np.sqrt(3.0) * q_peak)
density = hexagonal_density(q_peak)
row_distance = 2.0 * np.pi / q_peak

# Reciprocal lattice and cell area directly from the lattice matrix.
lattice = spacing * np.array([[1.0, 0.0], [0.5, np.sqrt(3.0) / 2.0]])
reciprocal = 2.0 * np.pi * np.linalg.inv(lattice).T
lengths = [np.linalg.norm(h * reciprocal[0] + k * reciprocal[1])
           for h in range(-3, 4) for k in range(-3, 4) if (h, k) != (0, 0)]
cell_area = abs(np.linalg.det(lattice))
assert abs(min(lengths) - q_peak) < 1e-12
assert abs(1.0 / cell_area - density) < 1e-12
assert abs(density * PER_NM2_TO_PER_CM2 - 7.9e11) < 0.05e11

# Explicit pair sum over a round patch, averaged over all azimuths.
patch_radius_squared = 410
indices = np.arange(-30, 31)
h_grid, k_grid = np.meshgrid(indices, indices, indexing="ij")
inside = h_grid**2 + h_grid * k_grid + k_grid**2 <= patch_radius_squared
h_site, k_site = h_grid[inside], k_grid[inside]
dh = h_site[:, None] - h_site[None, :]
dk = k_site[:, None] - k_site[None, :]
pair_counts = np.bincount((dh**2 + dh * dk + dk**2).ravel())
shells = np.nonzero(pair_counts)[0]
site_count = len(h_site)


def patch_peak(q_low, q_high):
    q = np.linspace(q_low, q_high, 601)
    waves = j0(np.outer(q, spacing * np.sqrt(shells)))
    return q[np.argmax(waves @ pair_counts[shells] / site_count)]


first_peak = patch_peak(0.50, 0.70)
second_peak = patch_peak(0.95, 1.12)
counted_density = site_count / (np.pi * patch_radius_squared * spacing**2)
assert abs(first_peak / q_peak - 1.0) < 0.003
assert abs(second_peak / first_peak - np.sqrt(3.0)) < 0.01
# A finite circle cuts the lattice unevenly at its rim: about half a percent.
assert abs(hexagonal_density(first_peak) / counted_density - 1.0) < 0.02

# Error propagation against direct evaluation at both ends of the interval.
relative_error = 2.0 * q_error / q_peak
half_range = (hexagonal_density(q_peak + q_error)
              - hexagonal_density(q_peak - q_error)) / (2.0 * density)
assert abs(relative_error - half_range) < 1e-10


# In-plane form factor of a hemisphere, normalized to one at q = 0.
def form_factor(q):
    x = q * nucleus_radius
    return 3.0 * (np.sin(x) - x * np.cos(x)) / x**3


projected = quad(lambda r: 2.0 * np.pi * r * j0(q_peak * r)
                 * np.sqrt(max(nucleus_radius**2 - r**2, 0.0)),
                 0.0, nucleus_radius)[0]
hemisphere_volume = 2.0 * np.pi * nucleus_radius**3 / 3.0
assert abs(projected / hemisphere_volume - form_factor(q_peak)) < 1e-6

# Sequential random placement with a minimum separation, periodic box.
rng = np.random.default_rng(20)
nuclei = 600
box = np.sqrt(nuclei / density)
separation = np.sqrt(4.0 * exclusion_cover / (np.pi * density))


def place_nuclei(minimum):
    points = np.empty((nuclei, 2))
    placed = 0
    while placed < nuclei:
        trial = rng.random(2) * box
        delta = points[:placed] - trial
        delta -= box * np.round(delta / box)
        if np.all((delta**2).sum(axis=1) >= minimum**2):
            points[placed] = trial
            placed += 1
    return points


q_step = 2.0 * np.pi / box
top = int(np.ceil(1.5 * q_peak / q_step))
qx = q_step * np.arange(0, top + 1)
qy = q_step * np.arange(-top, top + 1)
reduced_q = np.hypot(qx[:, None], qy[None, :]) / q_peak
selected = (reduced_q >= 0.8) & (reduced_q <= 1.5)


def structure_factor(minimum, patterns):
    total = np.zeros(selected.sum())
    for _ in range(patterns):
        points = place_nuclei(minimum)
        wave_x = np.exp(1j * np.outer(qx, points[:, 0]))
        wave_y = np.exp(1j * np.outer(qy, points[:, 1]))
        total += (np.abs(wave_x @ wave_y.T)**2)[selected] / nuclei
    return total / patterns


reduced_grid = np.linspace(0.85, 1.40, 5501)


def smooth_curve(values):
    fit = np.polyfit(reduced_q[selected] - 1.15, values, 5)
    return np.polyval(fit, reduced_grid - 1.15)


batches = [structure_factor(separation, 10) for _ in range(5)]
batch_peaks = [reduced_grid[np.argmax(smooth_curve(b))] for b in batches]
disordered_s = smooth_curve(np.mean(batches, axis=0))
disordered_ratio = reduced_grid[np.argmax(disordered_s)]
ratio_error = np.std(batch_peaks, ddof=1) / np.sqrt(len(batches))
bias = hexagonal_density(disordered_ratio * q_peak) / density
bias_error = 2.0 * bias * ratio_error / disordered_ratio
assert reduced_grid[0] < disordered_ratio < reduced_grid[-1]
assert bias - 1.0 > 3.0 * bias_error

# Control: without a minimum separation the structure factor is flat at one.
random_values = structure_factor(0.0, 12)
random_mean = random_values.mean()
random_low = random_values[reduced_q[selected] < 1.15].mean()
random_high = random_values[reduced_q[selected] >= 1.15].mean()
assert abs(random_mean - 1.0) < 0.05
assert abs(random_low - random_high) < 0.08


# Density of the disordered pattern whose peak would appear at q_peak.
def apparent_peak(scale, with_size):
    q = scale * reduced_grid
    weight = form_factor(q)**2 if with_size else 1.0
    return q[np.argmax(weight * disordered_s)]


scale_point = brentq(lambda s: apparent_peak(s, False) - q_peak, 0.40, 0.75)
scale_sized = brentq(lambda s: apparent_peak(s, True) - q_peak, 0.40, 0.75)
density_point = hexagonal_density(scale_point)
density_sized = hexagonal_density(scale_sized)

# Elastic geometry with equal incidence and exit angles.
wavelength = (constants.h * constants.c
              / (photon_energy_ev * constants.e)) * 1.0e9
wave_number = 2.0 * np.pi / wavelength
alpha = np.radians(incidence_deg)
azimuth = np.arcsin(q_peak / (wave_number * np.cos(alpha)))
k_in = wave_number * np.array([np.cos(alpha), 0.0, -np.sin(alpha)])
k_out = wave_number * np.array([np.cos(alpha) * np.cos(azimuth),
                                np.cos(alpha) * np.sin(azimuth),
                                np.sin(alpha)])
transfer = k_out - k_in
curvature_change = (transfer[0]**2 + transfer[1]**2) / q_peak**2 - 1.0
assert abs(transfer[1] - q_peak) < 1e-10
assert abs(abs(transfer[0]) / (q_peak**2 / (2.0 * wave_number)) - 1) < 0.001

# Mistaken readings, each evaluated from its own geometry.
wrong_neighbour = 2.0 / (np.sqrt(3.0) * row_distance**2)
square_density = 1.0 / row_distance**2
no_two_pi_spacing = 2.0 / (np.sqrt(3.0) * q_peak)
no_two_pi_density = 2.0 / (np.sqrt(3.0) * no_two_pi_spacing**2)
assert abs(wrong_neighbour / density - 4.0 / 3.0) < 1e-12
assert abs(square_density / density - 2.0 / np.sqrt(3.0)) < 1e-12
assert abs(no_two_pi_density / density - 4.0 * np.pi**2) < 1e-10
assert no_two_pi_spacing < 2.0 * nucleus_radius

cm2 = PER_NM2_TO_PER_CM2
print(f"peak position q1: {q_peak:.2f} 1/nm")
print(f"row distance 2 pi/q1: {row_distance:.2f} nm")
print(f"nearest-neighbour spacing: {spacing:.2f} nm")
print(f"area per nucleus: {cell_area:.1f} nm^2")
print(f"hexagonal density: {density:.3e} 1/nm^2")
print(f"hexagonal density: {density * cm2:.2e} 1/cm^2")
print(f"reading error in q1: {q_error:.2f} 1/nm")
print(f"resulting density error: {100 * relative_error:.1f} percent")
print(f"resulting density error: {relative_error * density * cm2:.1e} 1/cm^2")
print(f"nuclei in test patch: {site_count}")
print(f"pair-sum first peak: {first_peak:.4f} 1/nm")
print(f"pair-sum second peak: {second_peak:.4f} 1/nm")
print(f"second/first peak ratio: {second_peak / first_peak:.3f}")
print(f"counted patch density: {counted_density * cm2:.2e} 1/cm^2")
print(f"2 pi/q1 used as spacing: {wrong_neighbour * cm2:.2e} 1/cm^2")
print(f"square lattice assumed: {square_density * cm2:.2e} 1/cm^2")
print(f"axis read as 1/d, spacing: {no_two_pi_spacing:.2f} nm")
print(f"axis read as 1/d, density: {no_two_pi_density * cm2:.2e} 1/cm^2")
print(f"nucleus radius (rough): {nucleus_radius:.1f} nm")
print(f"area covered by nuclei: "
      f"{100 * density * np.pi * nucleus_radius**2:.1f} percent")
print(f"form factor squared at q1: {form_factor(q_peak)**2:.3f}")
print(f"exclusion-disc cover (chosen): {exclusion_cover:.2f}")
print(f"minimum separation in simulation: {separation:.2f} nm")
print(f"nuclei per simulated pattern: {nuclei}")
print(f"simulated patterns: {10 * len(batches)}")
print(f"disordered S peak height: {disordered_s.max():.2f}")
print(f"disordered/hexagonal peak position: {disordered_ratio:.3f}")
print(f"standard error of that ratio: {ratio_error:.3f}")
print(f"hexagonal formula/true density: {bias:.2f}")
print(f"standard error of density ratio: {bias_error:.2f}")
print(f"disordered density for q1, points: {density_point * cm2:.1e} 1/cm^2")
print(f"same with nucleus size: {density_sized * cm2:.1e} 1/cm^2")
print(f"fully random pattern, mean S: {random_mean:.3f}")
print(f"photon energy: {photon_energy_ev:.0f} eV")
print(f"photon wavelength: {wavelength:.4f} nm")
print(f"incidence angle: {incidence_deg:.1f} degrees")
print(f"in-plane scattering angle: {np.degrees(azimuth):.3f} degrees")
print(f"transfer along beam: {abs(transfer[0]):.5f} 1/nm")
print(f"density change from curvature: {100 * curvature_change:.4f} percent")
print("all tests passed")
```

Running it gives:

```
peak position q1: 0.60 1/nm
row distance 2 pi/q1: 10.47 nm
nearest-neighbour spacing: 12.09 nm
area per nucleus: 126.6 nm^2
hexagonal density: 7.897e-03 1/nm^2
hexagonal density: 7.90e+11 1/cm^2
reading error in q1: 0.01 1/nm
resulting density error: 3.3 percent
resulting density error: 2.6e+10 1/cm^2
nuclei in test patch: 1495
pair-sum first peak: 0.6000 1/nm
pair-sum second peak: 1.0393 1/nm
second/first peak ratio: 1.732
counted patch density: 7.94e+11 1/cm^2
2 pi/q1 used as spacing: 1.05e+12 1/cm^2
square lattice assumed: 9.12e+11 1/cm^2
axis read as 1/d, spacing: 1.92 nm
axis read as 1/d, density: 3.12e+13 1/cm^2
nucleus radius (rough): 1.5 nm
area covered by nuclei: 5.6 percent
form factor squared at q1: 0.849
exclusion-disc cover (chosen): 0.40
minimum separation in simulation: 8.03 nm
nuclei per simulated pattern: 600
simulated patterns: 50
disordered S peak height: 1.41
disordered/hexagonal peak position: 1.154
standard error of that ratio: 0.009
hexagonal formula/true density: 1.33
standard error of density ratio: 0.02
disordered density for q1, points: 5.9e+11 1/cm^2
same with nucleus size: 6.3e+11 1/cm^2
fully random pattern, mean S: 0.998
photon energy: 12000 eV
photon wavelength: 0.1033 nm
incidence angle: 0.3 degrees
in-plane scattering angle: 0.565 degrees
transfer along beam: 0.00296 1/nm
density change from curvature: 0.0024 percent
all tests passed
```
